# Mean avalanche gain two: how often the injected carrier itself ionizes: verification in Python

```python
"""
Result under test: a mean avalanche gain of two does not mean that the injected
carrier ionizes once on average. In a uniform layer its own mean count s is
    s = ln(2/(1+k))/(1-k),   ln 2 for k=0,   1/2 for k=1.
Symbols: W layer width; a ionization coefficient of the injected carrier type;
k ratio of the opposite type's coefficient to a; s = a*W own mean count;
M mean number of injected-type carriers leaving per injected carrier;
d dead space (path after entry, birth or ionization on which no ionization
occurs; taken equal for both carrier types).
Lengths inside the functions are in units of W.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammainc


def gain_formula(s, k):
    if k == 1:
        return 1 / (1 - s)
    return (1 - k) / (np.exp(-(1 - k) * s) - k)


def own_formula(gain, k):
    if k == 1:
        return 1 - 1 / gain
    return -np.log(k + (1 - k) / gain) / (1 - k)


def like_events_formula(s, k, gain):
    """Events caused by all carriers of the injected type."""
    if k == 1:
        return s + gain * s**2 / 2
    return (gain - 1 - k * s * gain) / (1 - k)


def breakdown_formula(k):
    return 1.0 if k == 1 else -np.log(k) / (1 - k)


def integrate_flows(coef_like, coef_opposite):
    """Gain and like-carrier events from the two mean-flow equations."""
    def slope(x, y):
        a, b = coef_like(x), coef_opposite(x)
        return [(a - b) * y[0], (a - b) * y[1] + b, a * y[0], a * y[1]]
    end = solve_ivp(slope, (0, 1), [1, 0, 0, 0], rtol=1e-9, atol=1e-11).y[:, -1]
    gain = end[0] / (1 - end[1])
    return gain, end[2] + gain * end[3]


def simulate(s, k, trials, rng, dead=0.0):
    """Follow every carrier; return event and exit counts for each trial."""
    names = ("gain", "own", "heir", "like", "gen1", "gen2", "gen3")
    tally = {name: np.zeros(trials) for name in names}
    ident = np.arange(trials)
    pos = np.zeros(trials)
    forward = np.ones(trials, bool)
    own = np.ones(trials, bool)
    heir = np.ones(trials, bool)   # line that always passes to the newborn
    generation = np.zeros(trials, int)

    def add(name, mask):
        tally[name] += np.bincount(ident[mask], minlength=trials)

    while pos.size:
        rate = np.where(forward, s, k * s)
        with np.errstate(divide="ignore"):
            path = dead + rng.exponential(size=pos.size) / rate
        new = pos + np.where(forward, path, -path)
        hit = (new > 0) & (new < 1)
        add("gain", forward & (new >= 1))
        add("own", hit & own)
        add("heir", hit & heir)
        add("like", hit & forward)
        for g in (1, 2, 3):
            add("gen%d" % g, hit & (generation == g - 1))
        m = int(hit.sum())
        no, yes = np.zeros(m, bool), np.ones(m, bool)
        old_gen, old_heir = generation[hit], heir[hit]
        pos = np.tile(new[hit], 3)
        ident = np.tile(ident[hit], 3)
        forward = np.concatenate([forward[hit], yes, no])
        own = np.concatenate([own[hit], no, no])
        heir = np.concatenate([no, old_heir, no])
        generation = np.concatenate([old_gen, old_gen + 1, old_gen + 1])
    return tally


def agrees(sample, expected):
    """Five standard errors of the sampled mean."""
    error = np.std(sample) / np.sqrt(len(sample))
    return abs(np.mean(sample) - expected) < 5 * error + 1e-12


def pair_matrix_radius(s, k, n=400):
    """Largest eigenvalue of the map from one pair generation to the next."""
    full = np.ones((n, n))
    kernel = np.tril(full, -1) + k * np.triu(full, 1) + (1 + k) / 2 * np.eye(n)
    return np.max(np.abs(np.linalg.eigvals(s / n * kernel)))


def dead_gain(s, k, d, n=400):
    """Gain with dead space, from the integral equations on a grid."""
    edge = np.linspace(0, 1, n + 1)
    mid = (edge[1:] + edge[:-1]) / 2

    def chance(path, rate):
        return 1 - np.exp(-rate * np.maximum(path - d, 0))
    start = np.concatenate([[0], mid])[:, None]
    fwd = np.diff(chance(edge[None, :] - start, s), axis=1)
    bwd = -np.diff(chance(mid[:, None] - edge[None, :], k * s), axis=1)
    first, fwd = fwd[0], fwd[1:]
    one = np.eye(n)
    system = np.block([[one - 2 * fwd, -fwd], [-bwd, one - 2 * bwd]])
    source = np.concatenate([fwd.sum(axis=1), bwd.sum(axis=1)])
    both = np.linalg.solve(system, source)
    return 1 + first @ (1 + 2 * both[:n] + both[n:])


def dead_sum(s, d, branching):
    """Sum of branching**(j-1) * P(j-th event of a line lies in the layer)."""
    total = 0.0
    for j in range(1, 61):
        if j * d >= 1:
            break
        total += branching**(j - 1) * gammainc(j, s * (1 - j * d))
    return total


# ---------- local model: formulas against simulation and flow equations
rng = np.random.default_rng(12345)
trials = 200000
target = 2.0
ratios = (0.0, 0.1, 1.0, 10.0)
own_mean = {k: own_formula(target, k) for k in ratios}
assert abs(own_mean[0.0] - np.log(2)) < 1e-12
assert abs(own_formula(target, 1 + 1e-6) - 0.5) < 1e-5
sampled = {}
for k in ratios:
    s = own_mean[k]
    flow_gain, flow_like = integrate_flows(lambda x: s, lambda x: k * s)
    assert abs(flow_gain - target) < 1e-6
    assert abs(flow_like - like_events_formula(s, k, target)) < 1e-6
    t = simulate(s, k, trials, rng)
    sampled[k] = t
    assert agrees(t["gain"], target)
    assert agrees(t["own"], s)
    assert agrees(t["heir"], s)
    assert agrees(t["like"], flow_like)
    assert agrees(t["own"] == 0, np.exp(-s))
    assert agrees(t["gain"] == 1, np.exp(-s))
s0, s1 = own_mean[0.0], own_mean[1.0]
series0 = [s0, s0**2 / 2, s0**3 / 6]
series1 = [s1, s1**2, s1**3]
for g in (1, 2, 3):
    assert agrees(sampled[0.0]["gen%d" % g], series0[g - 1])
    assert agrees(sampled[1.0]["gen%d" % g], series1[g - 1])

# own count at gain two falls with k: roots taken from the flow equations
roots = [brentq(lambda s: 1 / integrate_flows(lambda x: s, lambda x: k * s)[0]
                - 0.5, 0.01, 1.0) for k in (0, 0.3, 1, 3, 10)]
assert np.all(np.diff(roots) < 0) and roots[0] < np.log(2) + 1e-6

# breakdown: each pair generation just replaces itself on average
for k in (0.1, 1.0, 10.0):
    assert abs(pair_matrix_radius(breakdown_formula(k), k) - 1) < 1e-3

# strongly non-uniform coefficients with constant ratio: only the integral counts
for k in ratios:
    def shape(x):
        return own_mean[k] * 3 * x**2
    assert abs(integrate_flows(shape, lambda x: k * shape(x))[0] - target) < 1e-6

# ---------- worked example, rough round parameters
width_nm = 500.0
prefactor = 1e7         # 1/cm
field_scale = 16.0      # MV/cm
k_ex = 0.1
width_cm = width_nm * 1e-7


def field_for(s):
    return field_scale / np.log(prefactor * width_cm / s)


def bias_for(field):
    return field * 1e6 * width_cm


s_ex = own_mean[k_ex]
field = field_for(s_ex)
field_naive = field_for(1.0)
s_break = breakdown_formula(k_ex)
field_break = field_for(s_break)
naive_gain = {k: gain_formula(1.0, k) for k in (0.0, k_ex)}
for k in naive_gain:
    check = integrate_flows(lambda x: 1.0, lambda x: k)[0]
    assert abs(check - naive_gain[k]) < 1e-6
like_ex = like_events_formula(s_ex, k_ex, target)
like_one = like_events_formula(s1, 1.0, target)

# ---------- neglected effect: dead space
threshold_ev = 10.0
dead_nm = threshold_ev / (field * 0.1)     # 1 MV/cm = 0.1 V/nm
d = dead_nm / width_nm
assert abs(dead_gain(s_ex, k_ex, 0.0) - target) < 1e-3
assert abs(dead_gain(0.9, 0.0, d) - 1 - dead_sum(0.9, d, 2)) < 1e-3
dead_own = {}
dead_rate = {}
for k in (0.0, k_ex, 1.0):
    dead_rate[k] = brentq(lambda s: dead_gain(s, k, d) - target, 0.4, 1.0)
    dead_own[k] = dead_sum(dead_rate[k], d, 1)
    assert own_mean[k] < dead_own[k] < 1
    t = simulate(dead_rate[k], k, trials, rng, dead=d)
    # small extra allowance for the grid error of the integral equations
    for name, value in (("gain", target), ("own", dead_own[k])):
        error = np.std(t[name]) / np.sqrt(trials)
        assert abs(np.mean(t[name]) - value) < 5 * error + 1e-3
d_long = 0.45
rate_long = brentq(lambda s: dead_sum(s, d_long, 2) - 1, 0.5, 10)
own_long = dead_sum(rate_long, d_long, 1)
assert dead_own[0.0] < own_long < 1
t = simulate(rate_long, 0.0, trials, rng, dead=d_long)
assert agrees(t["gain"], target) and agrees(t["own"], own_long)

# ---------- neglected effect: field slope from doping, ratio varies with field
doping = 1e16           # 1/cm^3
rel_permittivity = 10.0
field_drop = (const.e * doping * 1e6 * width_nm * 1e-9
              / (rel_permittivity * const.epsilon_0)) * 1e-8   # MV/cm
opposite_scale = field_scale + field * np.log(1 / k_ex)


def sloped_own(sign):
    def coef(x, mean_field, scale):
        local = mean_field + sign * field_drop * (x - 0.5)
        return prefactor * width_cm * np.exp(-scale / local)

    def miss(mean_field):
        return integrate_flows(
            lambda x: coef(x, mean_field, field_scale),
            lambda x: coef(x, mean_field, opposite_scale))[0] - target
    mean_field = brentq(miss, 2.0, 2.7)
    return quad(lambda x: coef(x, mean_field, field_scale), 0, 1)[0]


slope_own = [sloped_own(-1), sloped_own(1)]
assert max(abs(v - s_ex) for v in slope_own) < 0.05

# ---------- neglected effects: weaker coefficients when hot, tunnelling
gain_hot = gain_formula(0.9 * s_ex, k_ex)
gap_ev, mass_ratio = 3.2, 0.3
gap = gap_ev * const.e
mass = mass_ratio * const.m_e
force = const.e * field * 1e8
tunnel = 4 * np.sqrt(2 * mass) * gap**1.5 / (3 * const.hbar * force)
barrier = quad(lambda u: np.sqrt(1 - u), 0, 1)[0]
direct = 2 * gap / force * np.sqrt(2 * mass * gap) / const.hbar * barrier
assert abs(tunnel / direct - 1) < 1e-6
assert tunnel > 40

# ---------- output
print("LOCAL MODEL AT MEAN GAIN 2 (pure numbers)")
for k in ratios:
    t = sampled[k]
    print(f"k={k:g}: own mean count {own_mean[k]:.4f}, simulated "
          f"{t['own'].mean():.4f}, simulated gain {t['gain'].mean():.3f}")
for k in ratios:
    print(f"k={k:g}: fraction leaving unmultiplied {np.exp(-own_mean[k]):.4f}")
print("k=0: events in generations 1,2,3:", *[f"{v:.4f}" for v in series0])
print("k=1: events in generations 1,2,3:", *[f"{v:.4f}" for v in series1])
print(f"k=1: events by injected type {like_one:.4f}, opposite {1-like_one:.4f}")
print(f"Simulated primaries per case: {trials}")
print("OWN MEAN COUNT SET TO 1 (pure numbers)")
print(f"Gain for k=0: {naive_gain[0.0]:.4f}; for k=0.1: {naive_gain[k_ex]:.4f}")
print(f"Own count at breakdown: k=0.1 {s_break:.4f}; k=1 "
      f"{breakdown_formula(1.0):.4f}; k=10 {breakdown_formula(10.0):.4f}")
print("WORKED EXAMPLE")
print(f"Layer width: {width_nm:.0f} nm; coefficient ratio k: {k_ex}")
print(f"Coefficient prefactor: {prefactor:.1e} 1/cm")
print(f"Field scale in exponent: {field_scale:.1f} MV/cm")
print(f"Coefficient for gain 2: {s_ex/width_cm:.4e} 1/cm")
print(f"Field for gain 2: {field:.4f} MV/cm")
print(f"Voltage across layer for gain 2: {bias_for(field):.2f} V")
print(f"Own events: {s_ex:.4f}")
print(f"Events by like descendants: {like_ex-s_ex:.4f}")
print(f"Events by opposite carriers: {1-like_ex:.4f}")
print(f"Coefficient for own count 1: {1/width_cm:.4e} 1/cm")
print(f"Field for own count 1: {field_naive:.4f} MV/cm")
print(f"Voltage for own count 1: {bias_for(field_naive):.2f} V")
print(f"Breakdown field: {field_break:.4f} MV/cm")
print(f"Breakdown voltage: {bias_for(field_break):.2f} V")
print("NEGLECTED EFFECTS")
print(f"Threshold energy: {threshold_ev:.1f} eV; dead space: {dead_nm:.2f} nm")
print(f"Dead space / width: {d:.4f}")
for k in dead_own:
    print(f"k={k:g}: own count with dead space at gain 2: {dead_own[k]:.4f}"
          f" (change {100*(dead_own[k]/own_mean[k]-1):.1f} %)")
print(f"k=0, dead space/width {d_long}: own count at gain 2: {own_long:.4f}")
print(f"Doping: {doping:.1e} 1/cm^3; relative permittivity: {rel_permittivity}")
print(f"Field drop across layer: {field_drop:.4f} MV/cm")
print(f"Own count, field falling along path: {slope_own[0]:.4f}")
print(f"Own count, field rising along path: {slope_own[1]:.4f}")
print(f"Gain after both coefficients fall 10 %: {gain_hot:.4f}")
print(f"Gap: {gap_ev} eV; tunnelling mass: {mass_ratio} electron masses")
print(f"Tunnelling exponent, triangular barrier: {tunnel:.1f}; log10 of factor: "
      f"{-tunnel/np.log(10):.1f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
LOCAL MODEL AT MEAN GAIN 2 (pure numbers)
k=0: own mean count 0.6931, simulated 0.6967, simulated gain 2.004
k=0.1: own mean count 0.6643, simulated 0.6630, simulated gain 2.000
k=1: own mean count 0.5000, simulated 0.4995, simulated gain 2.000
k=10: own mean count 0.1894, simulated 0.1877, simulated gain 1.985
k=0: fraction leaving unmultiplied 0.5000
k=0.1: fraction leaving unmultiplied 0.5147
k=1: fraction leaving unmultiplied 0.6065
k=10: fraction leaving unmultiplied 0.8274
k=0: events in generations 1,2,3: 0.6931 0.2402 0.0555
k=1: events in generations 1,2,3: 0.5000 0.2500 0.1250
k=1: events by injected type 0.7500, opposite 0.2500
Simulated primaries per case: 200000
OWN MEAN COUNT SET TO 1 (pure numbers)
Gain for k=0: 2.7183; for k=0.1: 2.9357
Own count at breakdown: k=0.1 2.5584; k=1 1.0000; k=10 0.2558
WORKED EXAMPLE
Layer width: 500 nm; coefficient ratio k: 0.1
Coefficient prefactor: 1.0e+07 1/cm
Field scale in exponent: 16.0 MV/cm
Coefficient for gain 2: 1.3285e+04 1/cm
Field for gain 2: 2.4156 MV/cm
Voltage across layer for gain 2: 120.78 V
Own events: 0.6643
Events by like descendants: 0.2992
Events by opposite carriers: 0.0365
Coefficient for own count 1: 2.0000e+04 1/cm
Field for own count 1: 2.5746 MV/cm
Voltage for own count 1: 128.73 V
Breakdown field: 3.0331 MV/cm
Breakdown voltage: 151.65 V
NEGLECTED EFFECTS
Threshold energy: 10.0 eV; dead space: 41.40 nm
Dead space / width: 0.0828
k=0: own count with dead space at gain 2: 0.7344 (change 6.0 %)
k=0.1: own count with dead space at gain 2: 0.6989 (change 5.2 %)
k=1: own count with dead space at gain 2: 0.5215 (change 4.3 %)
k=0, dead space/width 0.45: own count at gain 2: 0.9413
Doping: 1.0e+16 1/cm^3; relative permittivity: 10.0
Field drop across layer: 0.0905 MV/cm
Own count, field falling along path: 0.6638
Own count, field rising along path: 0.6647
Gain after both coefficients fall 10 %: 1.8600
Gap: 3.2 eV; tunnelling mass: 0.3 electron masses
Tunnelling exponent, triangular barrier: 88.7; log10 of factor: -38.5
ALL CHECKS PASSED
```
